# Activation energy of threading-dislocation glide from speeds at two temperatures: a numerical check

```python
"""
Result under test: a threading dislocation segment glides with velocity
    v = A * tau**m * exp(-Q/(k*T)).
At equal stress tau, a velocity ratio r = v(T2)/v(T1) gives
    Q = k*ln(r) / (1/T1 - 1/T2).
Symbols: Q activation energy (eV), k Boltzmann constant (eV/K),
T absolute temperature (K), tau resolved shear stress, m stress exponent,
n power of T in a possible extra prefactor T**n.
The script also sizes the effects that the simple law neglects.
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq

k = constants.k / constants.e
cold_C, hot_C, ratio = 550.0, 650.0, 20.0
T1 = cold_C + constants.zero_Celsius
T2 = hot_C + constants.zero_Celsius


def infer_Q(r, Ta, Tb, stress_ratio=1.0, m=1.0, n=0.0):
    """Closed formula, with optional stress and prefactor corrections."""
    log_rate = np.log(r) - m * np.log(stress_ratio) - n * np.log(Tb / Ta)
    return k * log_rate / (1 / Ta - 1 / Tb)


def velocity(Q, T, stress, m, n):
    """Velocity law in arbitrary units."""
    return T**n * stress**m * np.exp(-Q / (k * T))


def Q_by_root(r, stress_ratio, m, n):
    """Find Q by matching the ratio of two velocities numerically."""
    def mismatch(Q):
        hot = velocity(Q, T2, 0.3 * stress_ratio, m, n)
        cold = velocity(Q, T1, 0.3, m, n)
        return hot / cold - r
    return brentq(mismatch, 0.1, 5.0, xtol=1e-12)


Q = infer_Q(ratio, T1, T2)

# Closed formula against numerical root finding on the velocity law.
for s, m, n in [(1, 1, 0), (1, 2, 0), (0.95, 2, 0), (1, 1, -1), (1.1, 1, -1)]:
    assert abs(Q_by_root(ratio, s, m, n)
               - infer_Q(ratio, T1, T2, s, m, n)) < 1e-8
assert abs(Q - 2.0) < 0.05

# Sensitivities against central finite differences.
slope_T1 = Q * T2 / (T1 * (T2 - T1))
slope_T2 = -Q * T1 / (T2 * (T2 - T1))
slope_lnr = k / (1 / T1 - 1 / T2)
d = 1e-3
fd_T1 = (infer_Q(ratio, T1 + d, T2) - infer_Q(ratio, T1 - d, T2)) / (2 * d)
fd_T2 = (infer_Q(ratio, T1, T2 + d) - infer_Q(ratio, T1, T2 - d)) / (2 * d)
fd_lnr = (infer_Q(ratio * np.exp(d), T1, T2)
          - infer_Q(ratio * np.exp(-d), T1, T2)) / (2 * d)
assert abs(fd_T1 - slope_T1) < 1e-7
assert abs(fd_T2 - slope_T2) < 1e-7
assert abs(fd_lnr - slope_lnr) < 1e-7

# Physical test: overdamped drift in a tilted periodic potential.
# The period is 1, friction is 1, and work is the energy gained per period.
flat_barrier = 2.0
points = 8000
x = np.linspace(-0.5, 1.5, 2 * points + 1)


def potential(work):
    return 0.5 * flat_barrier * (1 - np.cos(2 * np.pi * x)) - work * x


def drift_velocity(T, work):
    """Stationary current from the normalized probability density."""
    V = potential(work) / (k * T)
    area = cumulative_trapezoid(np.exp(V), x, initial=0.0)
    window = area[points:] - area[:points + 1]
    norm = trapezoid(np.exp(-V[:points + 1]) * window, x[:points + 1])
    return k * T * (-np.expm1(-work / (k * T))) / norm


def apparent_energy(work):
    r = drift_velocity(T2, work) / drift_velocity(T1, work)
    return infer_Q(r, T1, T2)


strong_work, weak_work = 0.5, 0.001
V_strong = potential(strong_work)
well = V_strong[(x > -0.25) & (x < 0.25)].min()
top = V_strong[(x > 0.25) & (x < 0.75)].max()
strong_barrier = top - well
strong_found = apparent_energy(strong_work)
weak_found = apparent_energy(weak_work)
prefactor_shift = infer_Q(ratio, T1, T2, n=-1) - Q
# Tolerance covers corrections of order (kT)**2/barrier and reverse hops.
assert abs(strong_found - strong_barrier) < 0.01
assert abs(weak_found - (flat_barrier - prefactor_shift)) < 0.01
assert flat_barrier - weak_found > 0.05

# Rough inputs for a silicon-germanium layer on silicon.
misfit, burgers_nm, exponent = 0.008, 0.38, 2.0
expansion_difference = 0.5e-6
softening, stress_loss = 0.01, 0.05
thermal_gain = expansion_difference * (T2 - T1) / misfit


def stress_shift(s):
    return infer_Q(ratio, T1, T2, s, exponent) - Q


# A 60-degree dislocation relieves strain by half its Burgers vector.
spacing_nm = 0.5 * burgers_nm / (stress_loss * misfit)
T_mid = 600.0 + constants.zero_Celsius
mid_speed = velocity(Q, T_mid, 1, 1, 0) / velocity(Q, T1, 1, 1, 0)
Q_celsius = infer_Q(ratio, cold_C, hot_C)
kJ_per_mol = Q * constants.e * constants.N_A / 1000

print(f"Boltzmann constant: {k:.6e} eV/K")
print(f"Cold temperature T1: {T1:.2f} K")
print(f"Hot temperature T2: {T2:.2f} K")
print(f"Velocity ratio r: {ratio:.0f}")
print(f"ln r: {np.log(ratio):.4f}")
print(f"1/T1: {1/T1:.6e} 1/K")
print(f"1/T2: {1/T2:.6e} 1/K")
print(f"1/T1 - 1/T2: {1/T1 - 1/T2:.4e} 1/K")
print(f"Activation energy Q: {Q:.3f} eV")
print(f"Q converted: {kJ_per_mol:.0f} kJ/mol")
print(f"Wrong Q if Celsius is used: {Q_celsius:.3f} eV")
for trial in (1.5, 2.0, 2.5):
    r_trial = velocity(trial, T2, 1, 1, 0) / velocity(trial, T1, 1, 1, 0)
    print(f"Velocity ratio for Q = {trial:.1f} eV: {r_trial:.1f}")
print(f"Speed at 600 C relative to 550 C: {mid_speed:.2f}")
print(f"Square root of r, for comparison: {np.sqrt(ratio):.2f}")
print(f"kT at T1: {k*T1:.4f} eV")
print(f"kT at T2: {k*T2:.4f} eV")
print(f"Model, strong drive, work per period: {strong_work:.3f} eV")
print(f"Model, strong drive, true barrier: {strong_barrier:.3f} eV")
print(f"Model, strong drive, inferred: {strong_found:.3f} eV")
print(f"Model, weak drive, work per period: {weak_work:.3f} eV")
print(f"Model, weak drive, untilted barrier: {flat_barrier:.3f} eV")
print(f"Model, weak drive, inferred: {weak_found:.3f} eV")
print(f"Shift of Q for a 1/T prefactor: {prefactor_shift:+.3f} eV")
print(f"Q with a 1/T prefactor: {Q + prefactor_shift:.3f} eV")
print(f"Rough misfit: {100*misfit:.1f} %")
print(f"Rough Burgers vector: {burgers_nm:.2f} nm")
print(f"Rough stress exponent: {exponent:.0f}")
print(f"Rough expansion difference: {expansion_difference:.1e} 1/K")
print(f"Assumed stress loss by relaxation: {100*stress_loss:.0f} %")
print(f"Misfit-dislocation spacing for it: {spacing_nm:.0f} nm")
print(f"Shift of Q, relaxation: {stress_shift(1-stress_loss):+.3f} eV")
print(f"Stress gain, thermal mismatch: {100*thermal_gain:.2f} %")
print(f"Shift of Q, thermal: {stress_shift(1+thermal_gain):+.3f} eV")
print(f"Rough elastic softening: {100*softening:.0f} %")
print(f"Shift of Q, softening: {stress_shift(1-softening):+.3f} eV")
print(f"dQ/dT1: {slope_T1:+.4f} eV/K")
print(f"dQ/dT2: {slope_T2:+.4f} eV/K")
print(f"dQ/d(ln r): {slope_lnr:.3f} eV")
print(f"Shift, r 10 % higher: {infer_Q(1.1*ratio, T1, T2)-Q:+.3f} eV")
print(f"Shift, r 10 % lower: {infer_Q(0.9*ratio, T1, T2)-Q:+.3f} eV")
print(f"Shift, T2 5 K higher: {infer_Q(ratio, T1, T2+5)-Q:+.3f} eV")
print(f"Shift, T2 5 K lower: {infer_Q(ratio, T1, T2-5)-Q:+.3f} eV")
print(f"Shift, both 10 K higher: {infer_Q(ratio, T1+10, T2+10)-Q:+.3f} eV")
print("finished without a failed check")
```

Output:

```
Boltzmann constant: 8.617333e-05 eV/K
Cold temperature T1: 823.15 K
Hot temperature T2: 923.15 K
Velocity ratio r: 20
ln r: 2.9957
1/T1: 1.214845e-03 1/K
1/T2: 1.083248e-03 1/K
1/T1 - 1/T2: 1.3160e-04 1/K
Activation energy Q: 1.962 eV
Q converted: 189 kJ/mol
Wrong Q if Celsius is used: 0.923 eV
Velocity ratio for Q = 1.5 eV: 9.9
Velocity ratio for Q = 2.0 eV: 21.2
Velocity ratio for Q = 2.5 eV: 45.5
Speed at 600 C relative to 550 C: 4.87
Square root of r, for comparison: 4.47
kT at T1: 0.0709 eV
kT at T2: 0.0796 eV
Model, strong drive, work per period: 0.500 eV
Model, strong drive, true barrier: 1.756 eV
Model, strong drive, inferred: 1.754 eV
Model, weak drive, work per period: 0.001 eV
Model, weak drive, untilted barrier: 2.000 eV
Model, weak drive, inferred: 1.923 eV
Shift of Q for a 1/T prefactor: +0.075 eV
Q with a 1/T prefactor: 2.037 eV
Rough misfit: 0.8 %
Rough Burgers vector: 0.38 nm
Rough stress exponent: 2
Rough expansion difference: 5.0e-07 1/K
Assumed stress loss by relaxation: 5 %
Misfit-dislocation spacing for it: 475 nm
Shift of Q, relaxation: +0.067 eV
Stress gain, thermal mismatch: 0.62 %
Shift of Q, thermal: -0.008 eV
Rough elastic softening: 1 %
Shift of Q, softening: +0.013 eV
dQ/dT1: +0.0220 eV/K
dQ/dT2: -0.0175 eV/K
dQ/d(ln r): 0.655 eV
Shift, r 10 % higher: +0.062 eV
Shift, r 10 % lower: -0.069 eV
Shift, T2 5 K higher: -0.083 eV
Shift, T2 5 K lower: +0.092 eV
Shift, both 10 K higher: +0.045 eV
finished without a failed check
```
